# Retrograde solubility in a crystal in equilibrium with its melt: verification in Python

```python
"""Retrograde solubility. Coexistence is computed from the Gibbs curves g(x,tau)
alone (common tangent, complex-step derivatives) and compared with the derived
closed forms, the Gibbs-Konovalov slope, the maximum, the eutectic, the solvus
and the threshold enthalpy. Hartree atomic units, k_B = 1."""
import cmath
from math import exp, log, e as euler
import sympy as sp
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants as pc

KB = pc['kelvin-hartree relationship'][0]      # Ha per K
BOHR_CM = pc['Bohr radius'][0] * 100
tA, L, H, S, tB, LB, alat = 0.00534, 0.0191, 0.0700, 2.5, 0.00424, 0.0048, 10.26
base = dict(H=H, S=S, W=0.0, Oh=0.0, Os=0.0, dc=0.0)
tol = dict(xtol=1e-18, rtol=1e-15, maxiter=300)

def mix(x): return x * cmath.log(x) + (1 - x) * cmath.log(1 - x)
def g_liq(x, t, p): return t * mix(x) + (p['Oh'] - t * p['Os']) * x * (1 - x)
def g_sol(x, t, p):
    g_fus = L * (1 - t / tA) + p['dc'] * (t - tA - t * log(t / tA))
    return t * mix(x) - (1 - x) * g_fus + x * (p['H'] - t * p['S']) + p['W'] * x * x
def val(g, x, t, p): return g(complex(x), t, p).real
def der(g, x, t, p): return g(complex(x, 1e-60), t, p).imag / 1e-60
def logistic(y): return 1 / (1 + exp(-y))

def tangent(t, p):
    """common tangent: equal slope, then equal intercept"""
    def xs_of(xl):
        m = der(g_liq, xl, t, p)
        return logistic(brentq(lambda y: der(g_sol, logistic(y), t, p) - m, -80, 30, **tol)), m
    def gap(xl):
        xs, m = xs_of(xl)
        return (val(g_sol, xs, t, p) - m * xs) - (val(g_liq, xl, t, p) - m * xl)
    xl = brentq(gap, 1e-9, 0.999, **tol)
    return xs_of(xl)[0], xl
def fd_slope(t, p, i=0, h=1e-8):
    return (log(tangent(t + h, p)[i]) - log(tangent(t - h, p)[i])) / (2 * h)
def peak(p):
    return minimize_scalar(lambda t: -log(tangent(t, p)[0]), bounds=(0.75 * tA, 0.999 * tA),
                           method='bounded', options=dict(xatol=1e-13)).x
def closed(t, h=H, s=S):
    a, K = exp(-L * (1 / t - 1 / tA)), exp(s - h / t)
    return K * (1 - a) / (1 - a * K), (1 - a) / (1 - a * K), K
def konovalov(t, p):
    """derived d ln x_s/dtau and its bracket, from analytic partial enthalpies"""
    xs, xl = tangent(t, p)
    dHB = p['H'] + p['W'] * (2 * xs - xs**2) - p['Oh'] * (1 - xl)**2
    LA = L + p['dc'] * (t - tA) + p['W'] * xs**2 + p['Oh'] * xl**2
    br = xl * dHB - (1 - xl) * LA
    return br / (t * (t / (xs * (1 - xs)) + 2 * p['W']) * (xl - xs) * xs), br

# symbolic: derivative of the closed forms equals the Gibbs-Konovalov slopes
a_, K_, L_, H_ = sp.symbols('a K L H', positive=True)
xl_ = (1 - a_) / (1 - a_ * K_); xs_ = K_ * xl_
minus_dbeta = lambda f: L_ * a_ * sp.diff(f, a_) + H_ * K_ * sp.diff(f, K_)
assert sp.cancel(minus_dbeta(xs_) - xs_*(1-xs_)*(xl_*H_ - (1-xl_)*L_)/(xl_-xs_)) == 0
assert sp.cancel(minus_dbeta(xl_) - xl_*(1-xl_)*(xs_*H_ - (1-xs_)*L_)/(xl_-xs_)) == 0

K0 = exp(S - H / tA)
print(f"k_B = {KB:.6e} Ha/K")
print(f"inputs: tau_A = {tA} Ha ({tA/KB:.1f} K), L = {L} Ha, dH = {H} Ha, dS = {S} k_B")
print(f"inputs: tau_B = {tB} Ha ({tB/KB:.1f} K), L_B = {LB} Ha, a_lat = {alat} bohr")
print(f"beta_A = {1/tA:.3f} 1/Ha, L/tau_A = {L/tA:.4f}, dH/tau_A = {H/tA:.4f}, K0 = {K0:.4e}")
d = 1e-7   # van 't Hoff limit; neglected terms are of order x_l ~ 1e-4
vh = L / (tA**2 * (1 - K0))
assert abs(tangent(tA - d, base)[1] / (vh * d) - 1) < 1e-3
print(f"initial liquidus slope -dx_l/dtau = {vh:.2f} 1/Ha")

# eutectic from definition: liquid first dips below the solid / pure-B tangent
gB = lambda t: -LB * (1 - t / tB)
def solvus(t):
    mu = lambda x: val(g_sol, x, t, base) + (1 - x) * der(g_sol, x, t, base)
    return logistic(brentq(lambda y: mu(logistic(y)) - gB(t), -80, 0, **tol))
def dip(t):
    xs = solvus(t); m = der(g_sol, xs, t, base); g0 = val(g_sol, xs, t, base)
    return minimize_scalar(lambda x: val(g_liq, x, t, base) - g0 - m * (x - xs),
                           bounds=(0.01, 0.9999), method='bounded', options=dict(xatol=1e-12))
te_num = brentq(lambda t: dip(t).fun, 0.003, 0.0042, xtol=1e-15)
te = brentq(lambda t: closed(t)[1] - exp(-LB * (1 / t - 1 / tB)), 0.003, 0.0042, **tol)
xse, xe, Ke = closed(te)
assert abs(te_num / te - 1) < 1e-9 and abs(dip(te_num).x - xe) < 1e-6
assert abs(solvus(te) / xse - 1) < 1e-9

print("tau/Ha   T/K    x_l     K          x_s        dH/tau^2  dlnx_l/dtau  sum (1/Ha)")
for t in (0.0053, 0.0052, 0.0051, 0.0050, 0.0048, 0.0044, 0.0040, te):
    xs, xl = tangent(t, base); cs, cl, K = closed(t)
    assert abs(xs / cs - 1) < 1e-10 and abs(xl / cl - 1) < 1e-10
    s_tot, s_liq = fd_slope(t, base), fd_slope(t, base, 1)
    assert abs(s_tot - konovalov(t, base)[0]) < 1e-5 * H / t**2
    assert abs(s_tot - s_liq - H / t**2) < 1e-5 * H / t**2 and s_liq < 0
    print(f"{t:.6f} {t/KB:6.1f} {xl:.5f} {K:.4e} {xs:.4e} {H/t**2:8.1f} {s_liq:10.1f} {s_tot:10.1f}")
for t in (0.0034, 0.0030):
    assert abs(log(solvus(t)) - (S + LB / tB - (H + LB) / t)) < 1e-10
    fd = (log(solvus(t + 1e-8)) - log(solvus(t - 1e-8))) / 2e-8
    assert abs(fd / ((H + LB) / t**2) - 1) < 1e-6
    print(f"solvus: tau = {t} Ha ({t/KB:.1f} K), x_s = {solvus(t):.4e}, slope = {fd:.1f} 1/Ha")
print(f"solvus enthalpy dH+L_B = {H+LB:.4f} Ha, prefactor ln = {S+LB/tB:.4f}")

# maximum, scanned in dH at fixed K0; dilute formulas err by O(K) ~ 1e-5
for h in (H, 2 * H, 4 * H):
    p = dict(base, H=h, S=log(K0) + h / tA); r = L / h
    ts = peak(p); xs, xl = tangent(ts, p); shift = 1 / ts - 1 / tA
    assert abs(xl / (L / (L + h)) - 1) < 1e-5
    assert abs(shift / (log(1 + r) / L) - 1) < 1e-4
    assert 1 / h - L / (2 * h * h) < shift < 1 / h
    assert abs(xs / (K0 * (1 + r)**(-1 / r) * r / (1 + r)) - 1) < 1e-4
    print(f"dH = {h:.2f} Ha: tau* = {ts:.6f} Ha ({ts/KB:.1f} K), x_l* = {xl:.5f}, x_max = {xs:.4e}")
    print(f"   beta*-beta_A = {shift:.4f}, 1/dH = {1/h:.4f} 1/Ha, K0 r/e = {K0*r/euler:.4e}")
r = L / H; ts = 1 / (1 / tA + log(1 + r) / L); xmax, xls, Ks = closed(ts)
print(f"r = {r:.5f}, ln(1+r) = {log(1+r):.5f}, (1+r)^(-1/r) = {(1+r)**(-1/r):.5f}, 1/e = {1/euler:.5f}")
print(f"beta* = {1/ts:.3f} 1/Ha, K(tau*) = {Ks:.4e}")
print(f"tau_A-tau* = {tA-ts:.4e} Ha ({(tA-ts)/KB:.1f} K); tau_A^2/dH = {tA**2/H:.4e} Ha ({tA**2/H/KB:.1f} K)")
n = 8 / alat**3
print(f"site density = {n:.4e} bohr^-3 = {n/BOHR_CM**3:.3e} cm^-3")
print(f"c_max = {xmax*n:.3e} bohr^-3 = {xmax*n/BOHR_CM**3:.3e} cm^-3")
print(f"eutectic: tau_e = {te:.6f} Ha ({te/KB:.1f} K), x_e = {xe:.5f}, x_s = {xse:.4e}")
print(f"x_max/x_s(tau_e) = {xmax/xse:.1f}")

# threshold: vary dH at fixed K(tau_e), find where the numerical slope changes sign
Hc = L * (1 - xe) / xe
Hc_num = brentq(lambda h: fd_slope(te, dict(base, H=h, S=log(Ke) + h / te)), 1e-3, 0.02, xtol=1e-13)
assert abs(Hc_num / Hc - 1) < 1e-6 and H > Hc and te < ts
print(f"threshold dH_c = {Hc:.6f} Ha, dH/dH_c = {H/Hc:.2f}")
x2 = 0.10   # contrast: solvent-rich (Zr-like silicide) eutectic
t2 = brentq(lambda t: tangent(t, base)[1] - x2, 0.0045, 0.0053, xtol=1e-15)
assert fd_slope(t2, base) < 0 and H < L * (1 - x2) / x2 and t2 > ts
print(f"contrast x_e = {x2}: tau_e = {t2:.6f} Ha ({t2/KB:.1f} K), dH_c = {L*(1-x2)/x2:.4f} Ha")
print(f"   slope there = {fd_slope(t2, base):.1f} 1/Ha, x_s = {tangent(t2, base)[0]:.4e}")

# remelting on cooling
x0 = 1e-6
t_up = brentq(lambda t: closed(t)[0] - x0, ts, tA - 1e-9, **tol)
t_lo = brentq(lambda t: closed(t)[0] - x0, te, ts, **tol)
assert all(abs(tangent(t, base)[0] / x0 - 1) < 1e-8 for t in (t_up, t_lo))
print(f"x0 = {x0}: solid from {t_up:.6f} Ha ({t_up/KB:.1f} K) to {t_lo:.6f} Ha ({t_lo/KB:.1f} K)")
print(f"   liquid fraction just above tau_e = {(x0-xse)/(xe-xse):.4e}")

# general slope equation in a nonideal model with a heat-capacity term
q = dict(H=0.030, S=2.0, W=0.002, Oh=-0.010, Os=-0.5, dc=0.4)
for t in (0.0052, 0.0048, 0.0042):
    assert abs(fd_slope(t, q) - konovalov(t, q)[0]) < 1e-5 * q['H'] / t**2
tq = peak(q); tq0 = brentq(lambda t: konovalov(t, q)[1], 0.75 * tA, 0.999 * tA, xtol=1e-14)
assert abs(tq / tq0 - 1) < 1e-6
print("nonideal test: dH=0.030, W=0.002, Omega_h=-0.010 Ha; dS=2.0, Omega_s=-0.5, dc=0.4 k_B")
print(f"   tau* = {tq:.6f} Ha (max), {tq0:.6f} Ha (bracket zero)")
print(f"   x_l* = {tangent(tq, q)[1]:.5f}, x_max = {tangent(tq, q)[0]:.4e}, L/(L+dH) = {L/(L+q['H']):.5f}")
print("ALL CHECKS PASSED")
```

Output:

```
k_B = 3.166812e-06 Ha/K
inputs: tau_A = 0.00534 Ha (1686.2 K), L = 0.0191 Ha, dH = 0.07 Ha, dS = 2.5 k_B
inputs: tau_B = 0.00424 Ha (1338.9 K), L_B = 0.0048 Ha, a_lat = 10.26 bohr
beta_A = 187.266 1/Ha, L/tau_A = 3.5768, dH/tau_A = 13.1086, K0 = 2.4702e-05
initial liquidus slope -dx_l/dtau = 669.83 1/Ha
tau/Ha   T/K    x_l     K          x_s        dH/tau^2  dlnx_l/dtau  sum (1/Ha)
0.005300 1673.6 0.02663 2.2375e-05 5.9595e-07   2492.0   -24850.2   -22358.2
0.005200 1642.0 0.09181 1.7357e-05 1.5935e-06   2588.8    -6987.6    -4398.8
0.005100 1610.5 0.15492 1.3330e-05 2.0651e-06   2691.3    -4005.8    -1314.6
0.005000 1578.9 0.21590 1.0130e-05 2.1871e-06   2800.0    -2774.6       25.4
0.004800 1515.7 0.33128 5.6529e-06 1.8727e-06   3038.2    -1673.4     1364.8
0.004400 1389.4 0.53426 1.5014e-06 8.0216e-07   3615.7     -860.0     2755.7
0.004000 1263.1 0.69827 3.0590e-07 2.1360e-07   4375.0     -515.8     3859.2
0.003608 1139.5 0.82027 4.5812e-08 3.7578e-08   5375.9     -321.4     5054.5
solvus: tau = 0.0034 Ha (1073.6 K), x_s = 1.0542e-08, slope = 6470.6 1/Ha
solvus: tau = 0.003 Ha (947.3 K), x_s = 5.6102e-10, slope = 8311.1 1/Ha
solvus enthalpy dH+L_B = 0.0748 Ha, prefactor ln = 3.6321
dH = 0.07 Ha: tau* = 0.005003 Ha (1579.7 K), x_l* = 0.21437, x_max = 2.1872e-06
   beta*-beta_A = 12.6315, 1/dH = 14.2857 1/Ha, K0 r/e = 2.4796e-06
dH = 0.14 Ha: tau* = 0.005156 Ha (1628.0 K), x_l* = 0.12005, x_max = 1.1614e-06
   beta*-beta_A = 6.6958, 1/dH = 7.1429 1/Ha, K0 r/e = 1.2398e-06
dH = 0.28 Ha: tau* = 0.005243 Ha (1655.7 K), x_l* = 0.06386, x_max = 5.9956e-07
   beta*-beta_A = 3.4549, 1/dH = 3.5714 1/Ha, K0 r/e = 6.1990e-07
r = 0.27286, ln(1+r) = 0.24126, (1+r)^(-1/r) = 0.41304, 1/e = 0.36788
beta* = 199.898 1/Ha, K(tau*) = 1.0203e-05
tau_A-tau* = 3.3744e-04 Ha (106.6 K); tau_A^2/dH = 4.0737e-04 Ha (128.6 K)
site density = 7.4071e-03 bohr^-3 = 4.999e+22 cm^-3
c_max = 1.620e-08 bohr^-3 = 1.093e+17 cm^-3
eutectic: tau_e = 0.003608 Ha (1139.5 K), x_e = 0.82027, x_s = 3.7578e-08
x_max/x_s(tau_e) = 58.2
threshold dH_c = 0.004185 Ha, dH/dH_c = 16.73
contrast x_e = 0.1: tau_e = 0.005187 Ha (1638.0 K), dH_c = 0.1719 Ha
   slope there = -3787.2 1/Ha, x_s = 1.6790e-06
x0 = 1e-06: solid from 0.005267 Ha (1663.1 K) to 0.004484 Ha (1415.8 K)
   liquid fraction just above tau_e = 1.1733e-06
nonideal test: dH=0.030, W=0.002, Omega_h=-0.010 Ha; dS=2.0, Omega_s=-0.5, dc=0.4 k_B
   tau* = 0.004559 Ha (max), 0.004559 Ha (bracket zero)
   x_l* = 0.33911, x_max = 1.6574e-03, L/(L+dH) = 0.38900
ALL CHECKS PASSED
```
